# High-frequency light shift of a bound state from the f-sum rule: a program that tests the result

```python
"""
Result under test: the light shift of a bound state in weak, fast, linearly
polarized light tends to N*Up, Up = e^2 E0^2/(4 m w^2), because the oscillator
strengths of any state sum to the electron number N.
Symbols: E0 field amplitude, w angular frequency, photon = hbar*w,
gap = E_k - E_n, f = 2 m gap |x_kn|^2 / hbar^2, S2 = sum f gap^2.
Units inside the program: eV, nm, fs, V/nm; the electron charge is absorbed.
Model: one electron in V(x) = -depth*exp(-x^2/(2 width^2)).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid, trapezoid

HBAR = const.hbar / const.e * 1e15                      # eV fs
HB2M = const.hbar**2 / const.m_e / const.e * 1e18       # hbar^2/m, eV nm^2
HC = const.h * const.c / const.e * 1e6                  # eV micron
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


def kinetic_matrix(n, dx):
    """Kinetic energy in a basis of sinc functions on a uniform grid."""
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(d == 0, 1, d)
    off = 2.0 * (1 - 2 * (np.abs(d) % 2)) / safe**2
    return HB2M / (2 * dx**2) * np.where(d == 0, np.pi**2 / 3, off)


def well(x, depth, width):
    return -depth * np.exp(-x**2 / (2 * width**2))


def solve_well(n, dx, depth, width):
    x = (np.arange(n) - n // 2) * dx
    h = kinetic_matrix(n, dx) + np.diag(well(x, depth, width))
    energy, vec = eigh(h)
    return x, energy, vec


def strengths(x, energy, vec, state):
    gap = energy - energy[state]
    dip = vec.T @ (x * vec[:, state])
    return gap, dip, 2 * gap * dip**2 / HB2M


def light_shift(gap, dip, photon, field):
    """-alpha E0^2/4 with alpha from the sum over states."""
    alpha = np.sum(2 * gap * dip**2 / (gap**2 - photon**2))
    return -alpha * field**2 / 4


def ponderomotive(photon, field):
    return HB2M * field**2 / (4 * photon**2)


# Coefficient: closed formula against integrated motion of a free electron
coef = (const.e**2 * 1e4 * 1e-12
        / (8 * np.pi**2 * const.epsilon_0 * const.m_e * const.c**3) / const.e)
omega_si = 2 * np.pi * const.c / 1e-6
field_si = np.sqrt(2 * 1e4 / (const.epsilon_0 * const.c))
time = np.linspace(0, 2 * np.pi / omega_si, 20001)
accel = const.e * field_si * np.cos(omega_si * time) / const.m_e
speed = cumulative_trapezoid(accel, time, initial=0)
speed = speed - trapezoid(speed, time) / time[-1]
quiver = trapezoid(0.5 * const.m_e * speed**2, time) / time[-1] / const.e
assert abs(quiver / coef - 1) < 1e-6
print(f"Up coefficient, formula: {coef:.4e} eV/(W/cm^2 micron^2)")
print(f"Same from free-electron motion: {quiver:.4e} eV/(W/cm^2 micron^2)")

# One-electron well
DEPTH, WIDTH, N, DX = 8.0, 0.2, 400, 0.03
x, energy, vec = solve_well(N, DX, DEPTH, WIDTH)
x_b, energy_b, vec_b = solve_well(340, DX, DEPTH, WIDTH)
bound = int(np.sum(energy < 0))
assert bound >= 2
print(f"Well depth: {DEPTH:.1f} eV, width parameter: {WIDTH:.2f} nm")
print(f"hbar^2/m: {HB2M:.6f} eV nm^2; bound states: {bound}")

curvature = DEPTH / WIDTH**2 * (1 - x**2 / WIDTH**2) \
    * np.exp(-x**2 / (2 * WIDTH**2))
photons = [50.0, 100.0, 200.0]
for s in range(bound):
    gap, dip, f = strengths(x, energy, vec, s)
    gap_b, dip_b, _ = strengths(x_b, energy_b, vec_b, s)
    total = f.sum()
    s2_sum = np.sum(f * gap**2)
    s2_quad = HB2M * np.sum(vec[:, s]**2 * curvature)
    assert abs(total - 1) < 1e-6
    assert abs(s2_sum - s2_quad) < 1e-3
    print(f"State {s}: energy {energy[s]:.4f} eV")
    print(f"  f downward {f[:s].sum():.4f}, f upward bound "
          f"{f[s + 1:bound].sum():.4f}, f continuum {f[bound:].sum():.4f}")
    print(f"  f sum {total:.6f}; S2 {s2_quad:.4f} eV^2")
    for photon in photons:
        up = ponderomotive(photon, 1.0)
        ratio = light_shift(gap, dip, photon, 1.0) / up
        ratio_b = light_shift(gap_b, dip_b, photon, 1.0) / up
        assert abs(ratio - ratio_b) < 1e-4
        # remainder must be of fourth order in 1/photon
        assert abs(ratio - 1 - s2_quad / photon**2) < 1000 / photon**4 + 1e-7
        print(f"  photon {photon:.0f} eV: shift/Up {ratio:.6f}, "
              f"1+S2/photon^2 {1 + s2_quad / photon**2:.6f}")

# Low-frequency contrast for the ground state
gap, dip, f = strengths(x, energy, vec, 0)
low = light_shift(gap, dip, 1.0, 1.0) / ponderomotive(1.0, 1.0)
assert gap[1] > 1.0 and low < 0
print(f"Ground state, first excitation energy: {gap[1]:.4f} eV")
print(f"Ground state, photon 1 eV: shift/Up {low:.4f}")

# Shift from the time-dependent Schroedinger equation, no perturbation theory
PHOTON, INTENSITY, CYCLES, STEPS_PER_CYCLE = 50.0, 1e15, 40, 200
field = np.sqrt(2 * INTENSITY * 1e4 / (const.epsilon_0 * const.c)) * 1e-9
wavelength = HC / PHOTON
up = ponderomotive(PHOTON, field)
assert abs(up / (coef * INTENSITY * wavelength**2) - 1) < 1e-6
amplitude = HB2M * field / PHOTON**2
omega = PHOTON / HBAR
duration = CYCLES * 2 * np.pi / omega
steps = CYCLES * STEPS_PER_CYCLE
dt = duration / steps
k = 2 * np.pi * np.fft.fftfreq(N, DX)
kin_phase = np.exp(-1j * HB2M * k**2 / 2 * dt / HBAR)
half_well = np.exp(-1j * well(x, DEPTH, WIDTH) * dt / (2 * HBAR))
start = vec[:, :bound].T
psi = np.vstack([start, start]).astype(complex)   # driven rows, free rows
for j in range(steps):
    t = (j + 0.5) * dt
    e_now = field * np.sin(np.pi * t / duration)**2 * np.cos(omega * t)
    kick = np.exp(-1j * x * e_now * dt / (2 * HBAR))
    psi *= half_well
    psi[:bound] *= kick
    psi = np.fft.ifft(np.fft.fft(psi, axis=1) * kin_phase, axis=1)
    psi *= half_well
    psi[:bound] *= kick
driven = np.sum(start * psi[:bound], axis=1)
free = np.sum(start * psi[bound:], axis=1)
phase = np.angle(driven / free)
# the squared envelope averages to 3/8 over the pulse
shift_td = -HBAR * phase / (3 * duration / 8)
print(f"Pulse: photon {PHOTON:.0f} eV, wavelength {wavelength:.6f} micron")
print(f"Peak intensity: {INTENSITY:.1e} W/cm^2, field {field:.3f} V/nm")
print(f"Pulse length: {duration:.4f} fs ({CYCLES} cycles)")
print(f"Quiver amplitude: {amplitude:.6f} nm")
print(f"Up at peak: {up:.6f} eV")
for s in range(bound):
    gap, dip, f = strengths(x, energy, vec, s)
    shift_pt = light_shift(gap, dip, PHOTON, field)
    assert abs(shift_td[s] / shift_pt - 1) < 1e-3
    assert abs(driven[s])**2 > 0.999
    print(f"State {s}: phase {phase[s]:.5f} rad, shift from pulse "
          f"{shift_td[s]:.6f} eV, from sum {shift_pt:.6f} eV")

# Two repelling electrons: the strengths must sum to two
n2, dx2, depth2, soft = 41, 0.05, 24.0, 0.1
x2 = (np.arange(n2) - n2 // 2) * dx2
t2, one = kinetic_matrix(n2, dx2), np.eye(n2)
xa, xb = np.repeat(x2, n2), np.tile(x2, n2)
repulsion = COULOMB / np.sqrt((xa - xb)**2 + soft**2)
h2 = np.kron(t2, one) + np.kron(one, t2)
h2[np.diag_indices(n2**2)] += (well(xa, depth2, WIDTH)
                               + well(xb, depth2, WIDTH) + repulsion)
e2, v2 = eigh(h2, subset_by_index=[0, 0])
ground = v2[:, 0]
moved = (xa + xb) * ground
sum_two = 2 / HB2M * (moved @ (h2 @ moved) - e2[0] * (moved @ moved))
assert abs(sum_two - 2) < 1e-3
print(f"Two electrons: well depth {depth2:.0f} eV, softening {soft:.1f} nm")
print(f"  mean repulsion {np.sum(ground**2 * repulsion):.3f} eV, "
      f"f sum {sum_two:.5f}")

# A nonlocal potential breaks the sum rule
strength_nl, width_nl = 1.0, 0.1
g = np.exp(-x**2 / (2 * width_nl**2))
g /= np.linalg.norm(g)
h_nl = (kinetic_matrix(N, DX) + np.diag(well(x, DEPTH, WIDTH))
        - strength_nl * np.outer(g, g))
e_nl, v_nl = eigh(h_nl)
sum_nl = strengths(x, e_nl, v_nl, 0)[2].sum()
assert abs(sum_nl - 1) > 0.02
print(f"Nonlocal term -{strength_nl:.0f} eV |g><g|, g width "
      f"{width_nl:.1f} nm: f sum {sum_nl:.4f}")

print("tests ok")
```

It prints:

```
Up coefficient, formula: 9.3373e-14 eV/(W/cm^2 micron^2)
Same from free-electron motion: 9.3373e-14 eV/(W/cm^2 micron^2)
Well depth: 8.0 eV, width parameter: 0.20 nm
hbar^2/m: 0.076200 eV nm^2; bound states: 3
State 0: energy -6.2279 eV
  f downward 0.0000, f upward bound 0.9885, f continuum 0.0115
  f sum 1.000000; S2 10.3478 eV^2
  photon 50 eV: shift/Up 1.004161, 1+S2/photon^2 1.004139
  photon 100 eV: shift/Up 1.001036, 1+S2/photon^2 1.001035
  photon 200 eV: shift/Up 1.000259, 1+S2/photon^2 1.000259
State 1: energy -3.0913 eV
  f downward -0.9885, f upward bound 1.8641, f continuum 0.1244
  f sum 1.000000; S2 2.1765 eV^2
  photon 50 eV: shift/Up 1.000878, 1+S2/photon^2 1.000871
  photon 100 eV: shift/Up 1.000218, 1+S2/photon^2 1.000218
  photon 200 eV: shift/Up 1.000054, 1+S2/photon^2 1.000054
State 2: energy -0.8715 eV
  f downward -1.8641, f upward bound 0.0000, f continuum 2.8641
  f sum 1.000000; S2 -2.1680 eV^2
  photon 50 eV: shift/Up 0.999141, 1+S2/photon^2 0.999133
  photon 100 eV: shift/Up 0.999784, 1+S2/photon^2 0.999783
  photon 200 eV: shift/Up 0.999946, 1+S2/photon^2 0.999946
Ground state, first excitation energy: 3.1365 eV
Ground state, photon 1 eV: shift/Up -0.1121
Pulse: photon 50 eV, wavelength 0.024797 micron
Peak intensity: 1.0e+15 W/cm^2, field 86.802 V/nm
Pulse length: 3.3085 fs (40 cycles)
Quiver amplitude: 0.002646 nm
Up at peak: 0.057413 eV
State 0: phase -0.10872 rad, shift from pulse 0.057679 eV, from sum 0.057652 eV
State 1: phase -0.10837 rad, shift from pulse 0.057490 eV, from sum 0.057464 eV
State 2: phase -0.10818 rad, shift from pulse 0.057390 eV, from sum 0.057364 eV
Two electrons: well depth 24 eV, softening 0.1 nm
  mean repulsion 9.358 eV, f sum 2.00000
Nonlocal term -1 eV |g><g|, g width 0.1 nm: f sum 1.1650
tests ok
```
